Electron transmission across an effective-mass step without a band offset

**Problem**

Two crystals meet at the plane x = 0. A conduction electron has effective mass m₁ for x < 0 and m₂ for x > 0. Both bands are parabolic and isotropic, and their edges lie at the same energy, taken as zero. The electron comes from the left at normal incidence with energy E > 0.

(a) Find the transmission probability T in terms of the group velocities v₁ and v₂ on the two sides.

(b) Evaluate it for m₁ = 0.07 m₀, m₂ = 0.10 m₀ and E = 100 meV, where m₀ is the free-electron mass.

(c) Decide how the answer changes if the band edge on the right is shifted by an energy V.

The wavefunction ψ is the slowly varying envelope of the electron state. The rapidly varying Bloch functions of the two crystals are assumed to match, and the interface carries no charge, no extra potential and no scattering centres.

**A tempting solution**

On each side the energy is kinetic, so

E = ħ²k₁²/(2m₁) = ħ²k₂²/(2m₂).

The group velocity is the slope of the band divided by ħ:

vᵢ = (1/ħ) dE/dkᵢ = ħkᵢ/mᵢ = √(2E/mᵢ).

Take an incident wave of unit amplitude, a reflected wave and a transmitted wave:

ψ = exp(ik₁x) + r exp(−ik₁x) for x < 0,

ψ = t exp(ik₂x) for x > 0.

As at a potential step, require ψ and its derivative ψ′ to be continuous at x = 0:

1 + r = t,

k₁(1 − r) = k₂t.

Inserting the first equation into the second gives k₁ − k₁r = k₂ + k₂r, hence

r = (k₁ − k₂)/(k₁ + k₂), t = 2k₁/(k₁ + k₂).

Since ħkᵢvᵢ = 2E on both sides, kᵢ is proportional to 1/vᵢ. Therefore t = 2v₂/(v₁ + v₂). The current in a plane wave is its density times its velocity, so

T = (v₂/v₁)t² = 4v₂³/[v₁(v₁ + v₂)²].

This expression contains the two group velocities and equals 1 when they are equal. It is nevertheless wrong.

**Locating the fault**

The numbers of part (b) expose it. The velocity ratio is

v₂/v₁ = √(m₁/m₂) = √(0.07/0.10) = 0.8367.

The tempting solution then gives r = −0.0889 and t = 1 + r = 0.9111, so that

R = r² = 0.0079,

T = 0.8367 × 0.9111² = 0.6945.

The sum is 0.702, and about 30 percent of the incident current has disappeared at an interface that absorbs nothing. For an electron travelling the other way, the same recipe gives t = 1.0889 and T = 1.0889²/0.8367 = 1.42, a probability greater than one.

The definition of T as a ratio of currents is sound. The fault is the continuity of ψ′. At a potential step that condition follows from integrating the Schrödinger equation with one constant mass. Here the mass itself jumps, and the condition has to be derived again.

To see what it does to the current, note that the current on either side is j = (ħ/m) Im(ψ*ψ′), which is derived below. If ψ and ψ′ are both continuous, ψ*ψ′ is continuous, but the factor 1/m jumps. The current just to the right is then m₁/m₂ = 0.7 times the current just to the left. This is the missing 30 percent.

**The correct matching conditions**

A position-dependent mass requires a kinetic-energy operator that is Hermitian. The usual choice, adopted here as part of the model, gives

−(ħ²/2) d/dx[(1/m) dψ/dx] = Eψ.

Where m is constant, this is the ordinary equation. Integrate it from −ε to +ε:

−(ħ²/2)[ψ′(ε)/m₂ − ψ′(−ε)/m₁] = E ∫ψ dx, with the integral from −ε to +ε.

For finite ψ the right-hand side vanishes as ε → 0. Hence ψ′/m is continuous. Because ψ′/m and m are both finite, ψ′ is finite too, and so ψ cannot jump. The two conditions are

ψ(0⁻) = ψ(0⁺),

ψ′(0⁻)/m₁ = ψ′(0⁺)/m₂.

The wavefunction therefore has a kink at the interface and is steeper on the side of the larger mass.

These conditions conserve probability. The time-dependent equation belonging to the same operator is

∂ψ/∂t = (iħ/2) ∂/∂x(ψ′/m).

Multiply by ψ* and add the complex conjugate:

∂|ψ|²/∂t = (iħ/2)[ψ* ∂(ψ′/m)/∂x − ψ ∂(ψ*′/m)/∂x].

The terms ψ*′ψ′/m that would arise from moving the derivative outside the products cancel, which leaves

∂|ψ|²/∂t = (iħ/2) ∂/∂x[(ψ*ψ′ − ψψ*′)/m].

The bracket contains ψ*ψ′ minus its conjugate, which is 2i Im(ψ*ψ′). Since (iħ/2)(2i) = −ħ,

∂|ψ|²/∂t = −∂j/∂x, j = (ħ/m) Im(ψ*ψ′).

With ψ and ψ′/m continuous, j is continuous as well.

Hermiticity alone does not single out this operator. Every ordering −(ħ²/2) m^a (d/dx) m^b (d/dx) m^a with 2a + b = −1 is Hermitian and conserves the current; it makes m^a ψ and m^(a+b) ψ′ continuous. The choice matters: for the masses of part (b), a = −1/4 gives R = 0 and a = +1/4 gives R = 0.031. Only a = 0 keeps ψ itself continuous, which is the choice that fits the assumption of matching Bloch functions, and all results below belong to it.

**Solution of part (a)**

The waves are the same as before. At x = 0 the conditions read

1 + r = t,

(k₁/m₁)(1 − r) = (k₂/m₂)t,

where a common factor i has been cancelled. Multiplying the second equation by ħ turns each k/m into a group velocity:

v₁(1 − r) = v₂t.

Insert t = 1 + r:

v₁ − v₁r = v₂ + v₂r,

v₁ − v₂ = (v₁ + v₂)r.

Therefore

r = (v₁ − v₂)/(v₁ + v₂),

t = 1 + r = 2v₁/(v₁ + v₂).

For the currents, insert the waves into j. On the left,

ψ*ψ′ = ik₁[1 − r² + r exp(2ik₁x) − r exp(−2ik₁x)].

The last two terms in the bracket add up to 2ir sin(2k₁x). Multiplied by ik₁ they are real and do not contribute to j. Thus j = v₁(1 − r²) on the left and j = v₂t² on the right. The incident current is v₁, so

R = r² = (v₁ − v₂)²/(v₁ + v₂)²,

T = (v₂/v₁)t² = (v₂/v₁) · 4v₁²/(v₁ + v₂)²,

**T = 4v₁v₂/(v₁ + v₂)².**

The sum is now correct, because (v₁ − v₂)² + 4v₁v₂ = (v₁ + v₂)².

Exchanging v₁ and v₂ reverses the sign of r but leaves T unchanged, so the interface transmits equally well in both directions. Inserting vᵢ = √(2E/mᵢ) cancels the energy:

T = 4√(m₁m₂)/(√m₁ + √m₂)².

There is a simple reason for this. An abrupt step has no length of its own. If x is measured in units of the wavelength on the left, the energy drops out of the wave equation and the step remains a step at zero. Slow and fast electrons are thus reflected equally, in contrast to a potential step, where V provides an energy with which E can be compared.

For a small difference, m₂ = m₁(1 + δ), the velocity ratio is about 1 − δ/2. Then r ≈ δ/4 and R ≈ δ²/16 to leading order, so a weak mass step reflects very little. For m₂ much larger than m₁, T ≈ 4√(m₁/m₂), which falls to zero slowly. A mass ratio of 4 still gives T = 0.889, and a ratio of 10 gives T = 0.730.

**Solution of part (b)**

The wavevectors are k₁ = 0.4286 nm⁻¹ and k₂ = 0.5123 nm⁻¹. The velocities are

v₁ = √(2E/m₁) = 7.089 × 10⁵ m/s,

v₂ = √(2E/m₂) = 5.931 × 10⁵ m/s.

The heavier side has the larger wavevector but the smaller velocity. The amplitudes are

r = (7.089 − 5.931)/(7.089 + 5.931) = 0.0889,

t = 1 + r = 1.0889,

and the probabilities are

R = 0.0889² = 0.0079,

T = 0.8367 × 1.0889² = 0.992.

About 99.2 percent of the current passes and 0.8 percent is reflected. The transmitted amplitude is greater than one, and the density on the right is t² = 1.186 times that of the incident wave alone. No probability has been created: the electron moves more slowly there, and a given current needs a higher density.

The wave equation was also solved on a grid, with the same operator discretized directly and no separate matching step at the interface. This checks the algebra, not the choice of operator. For this case it gave r = 0.0889 and T = 0.992, in agreement with the formulas. In a second calculation a wave packet with a standard deviation of 20 nm was sent through the step. A fraction 0.00796 was reflected, against 0.00791 from the formula, and the transmitted packet moved at 5.92 × 10⁵ m/s, within 0.3 percent of v₂. Both small differences come from the grid spacing of 0.25 nm used for the packet and shrink on a finer grid. The velocity in the formula is thus the speed at which the packet travels.

**Solution of part (c), and a misleading coincidence**

Someone who kept ψ′ continuous might notice the missing current and repair it by setting T = 1 − R. The result would be

T = 4k₁k₂/(k₁ + k₂)².

At zero offset this has the correct value, since k₁/k₂ = v₂/v₁ and the expression does not change when the ratio is inverted. The wave behind it is still wrong: its r is −0.0889 instead of +0.0889. An offset removes the coincidence.

Let the band edge on the right lie at V, with E > V. A finite V adds nothing to the integral across the interface as ε → 0, so the matching conditions and all the algebra in terms of velocities remain valid. The change is in the velocity on the right:

v₂ = √(2(E − V)/m₂).

For V = +20 meV, v₂ is reduced by the factor √0.8 to 5.305 × 10⁵ m/s, and

R = [(7.089 − 5.305)/(7.089 + 5.305)]² = 0.0207.

The wavevector formula would give 0.0011, too small by a factor of almost 19. The grid solution of the adopted operator reproduces the velocity formula. The wavevector formula belongs to a different model, the ordering a = −1/2, in which ψ/√m rather than ψ is continuous.

Reflection vanishes when the velocities are equal, which means (E − V)/m₂ = E/m₁, or

V = E(1 − m₂/m₁) = 100 meV × (1 − 0.10/0.07) = −42.9 meV.

At this offset the wavevectors and masses still differ, yet nothing is reflected at this energy. In the opposite direction, as V rises towards E, v₂ and T fall to zero. For V > E the wave on the right decays and carries no current, so T = 0.

**How far the numbers can be trusted**

The masses are round values in the rough range of conduction electrons in GaAs and GaInP. The conduction-band offset between these two materials can be small, but it depends on the atomic ordering in the alloy, values of 0.1 eV or more are reported for the disordered alloy, and zero is an idealization. The energy of 100 meV is also well above the thermal energy kT = 25.9 meV at 300 K, so the example describes a fast electron rather than a typical thermal one. The following estimates change one assumption at a time and keep the other parameters fixed.

*Residual offset.* With V = +20 meV, R rises from 0.0079 to 0.0207; with V = −20 meV it falls to 0.0019. T then lies between 0.979 and 0.998. Among the changes considered here this is the largest. The same offset changes the amplitude r more for slower electrons, because V enters through V/E.

*Oblique incidence.* Let the electron also move parallel to the interface, with transverse energy Eₜ on the left, while E remains its normal energy there. The wavevector along the interface is conserved, so the transverse energy on the right is Eₜm₁/m₂. The normal energy on the right becomes

E + Eₜ(1 − m₁/m₂) = 100 + 25.9 × 0.3 = 107.8 meV

for Eₜ = kT at 300 K. The same formula, now with the normal components of the velocities, gives R = 0.0050.

*Gradual interface.* If 1/m changes linearly over 1 nm, the grid solution gives R = 0.0074, a reduction of about 7 percent relative to the abrupt step. The interface now has a length, and the argument for energy independence no longer applies.

*Nonparabolic bands.* Here the formula itself has to be changed. In a two-band model with gap E_g, the envelope c of the conduction band is coupled by a parameter P to a valence-band envelope b:

Ec = −i d(Pb)/dx,

(E + E_g)b = −iP dc/dx.

Eliminating b gives

−d/dx[(P²/(E + E_g)) dc/dx] = Ec.

This has the form of the earlier wave equation with ħ²/(2m(E)) = P²/(E + E_g). At E = 0 the mass is m, so that

m(E) = m(1 + E/E_g).

The matching therefore involves u = ħk/m(E), and R = (u₁ − u₂)²/(u₁ + u₂)². The band itself obeys E(1 + E/E_g) = ħ²k²/(2m), and its slope gives the group velocity v = ħk/[m(1 + 2E/E_g)], which differs from u. The expression in terms of group velocities thus belongs to parabolic bands. With rough gaps of 1.4 eV on the left and 1.9 eV on the right, R becomes 0.0071, about 10 percent below the parabolic value. This number depends on where P stands relative to the derivative, because P², proportional to E_g/m, differs by 5 percent between the two sides. The equations above keep c and Pb continuous. Keeping √P c and √P b continuous would give R = 0.0052, and keeping Pc and b continuous would give R = 0.0035.

In all these estimates T stays within about 1.5 percentage points of 99.2 percent. The small reflected fraction is far less certain: an offset of 20 meV raises it by a factor of 2.6 or lowers it by a factor of 4.2, depending on the sign. The masses were held fixed; the pair 0.067 m₀ and 0.088 m₀ would give R = 0.0046, and the pair 0.067 m₀ and 0.11 m₀ would give R = 0.015. Larger offsets are not covered by these estimates: T falls to 0.93 at V = +50 meV and to 0.79 at V = +80 meV. By part (c), an upward offset of more than 100 meV would reflect this electron completely, so the offset of a real interface must be known before the formula is applied to it. The complete values are listed in the numerical output.

Computed results

```
mass left m1 = 0.07 m0
mass right m2 = 0.10 m0
energy E = 100.0 meV
wavevector k1 = 0.4286 1/nm
wavevector k2 = 0.5123 1/nm
group velocity v1 = 7.0889e+05 m/s
group velocity v2 = 5.9310e+05 m/s
velocity ratio v2/v1 = 0.8367
reflected amplitude r = 0.08893
transmitted amplitude t = 1.08893
density ratio t^2 = 1.18578
transmission T = 0.99209 = 99.209 percent
reflection R = 0.00791 = 0.791 percent
grid: r = 0.08894, t = 1.08894
grid: T = 0.99209
r from wavevectors (wrong sign) = -0.08893
T for m2/m1 = 4: 0.8889
T for m2/m1 = 10: 0.7301
packet: initial width (std. dev.) = 20.0 nm
packet: reflected fraction = 0.00796
packet: transmitted speed = 5.9156e+05 m/s
residual offset size = 20.0 meV
R with offset up = 0.02072
R with offset down = 0.00190
R, wavevector form, offset up (wrong) = 0.00111
offset for zero reflection = -42.86 meV
temperature = 300 K
transverse energy kT = 25.85 meV
R with transverse energy kT = 0.00495
grading length = 1.0 nm
R with graded mass = 0.00736
band gaps, two-band model = 1.4, 1.9 eV
R in two-band model = 0.00715
```
